# Valley-Orbit Symmetry of X-Valley Donors on the Two Zinc-Blende Sublattices: test program

```python
"""
Result under test: in a zinc-blende crystal whose conduction minima lie at the
three X points, a donor on the sublattice about which the band state is s-like
(X1) has a 1s manifold A1 + E; on the other sublattice it is an unsplit T2.

Lattice model: one s orbital per carbon site (forms the band edge at X) and one
per silicon site (forms the X3 band above it). Site coordinates are integers in
units of a/4, with the donor at the origin. Energies in eV, lengths in nm;
the band edge is the zero of energy. U is the extra potential on the donor site.
Parameters are rough values in the regime of 3C-SiC; U is a chosen strength.
"""
import itertools
import numpy as np
from scipy import constants as sc, sparse as sp
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize
from scipy.sparse.linalg import eigsh

A, ML, MT, EPS = 0.436, 0.68, 0.25, 9.7
GAP_X, T_CSI, U = 3.0, 0.5, -0.8
KIN = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18       # hbar^2/2m0, eV nm^2
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # e^2/4 pi eps0, eV nm
OMEGA = A**3 / 4
T_FAR = KIN / A**2 / (4 * MT)
T_NEAR = KIN / A**2 / ML + 2 * T_FAR + T_CSI**2 / GAP_X
E_C = 4 * T_NEAR + 8 * T_FAR
rng = np.random.default_rng(1)

# The 24 operations of Td: permutations of axes with an even number of minus signs
OPS = [(p, s) for p in itertools.permutations(range(3))
       for s in itertools.product((1, -1), repeat=3) if np.prod(s) == 1]


def shell_vectors(v):
    return sorted({tuple(s * np.array(p)) for p in itertools.permutations(v)
                   for s in itertools.product((1, -1), repeat=3)})


CC_HOPS = ([(np.array(d), T_NEAR) for d in shell_vectors((0, 2, 2))]
           + [(np.array(d), T_FAR) for d in shell_vectors((4, 2, 2))])
BONDS = np.array([(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)])

# ---- Plane-wave Bloch states at X: rotate about either atom ----
kx = np.array([0, 0, 1])
G = np.array([g for g in itertools.product(range(-5, 6), repeat=3)
              if len({c % 2 for c in g}) == 1 and np.sum((g + kx)**2) <= 14])
dG = G[:, None] - G[None]
pot = -(1.0 + 0.6 * np.exp(-0.5j * np.pi * dG.sum(-1))) * np.exp(-(dG**2).sum(-1) / 8)
e_pw, c_pw = np.linalg.eigh(np.diag(((G + kx)**2).sum(1)) + pot)
tau, point = np.full(3, 0.25), np.array([0.137, 0.291, 0.083])
n_single = 0
for b in range(8):
    if np.sum(abs(e_pw - e_pw[b]) < 1e-6) > 1:
        continue
    n_single += 1
    psi = lambda r: np.exp(2j * np.pi * (G + kx) @ r) @ c_pw[:, b]
    for rot, product in ((np.array([1, -1, -1]), -1), (np.array([-1, -1, 1]), 1)):
        s0 = psi(rot * point) / psi(point)
        s1 = psi(tau + rot * (point - tau)) / psi(point)
        assert abs(s0**2 - 1) < 1e-6 and abs(s0 * s1 - product) < 1e-6
assert n_single >= 2


# ---- Host band: minimum at X and its masses ----
def band(k):
    k = np.atleast_2d(k)
    c = E_C + sum(t * np.cos(np.pi / 2 * k @ d) for d, t in CC_HOPS)
    f = T_CSI * np.exp(0.5j * np.pi * k @ BONDS.T).sum(1)
    return (c + GAP_X) / 2 - np.sqrt(((c - GAP_X) / 2)**2 + abs(f)**2)


mesh = np.array(list(itertools.product(np.linspace(0, 1, 21), repeat=3)))
e_mesh = band(mesh)
assert e_mesh.min() > -1e-9 and np.sum(e_mesh < 1e-9) == 6   # X and its equivalents
h = 1e-3
m_long = KIN * (2 * np.pi * h / A)**2 / band([0, 0, 1 + h])[0]
m_tran = KIN * (2 * np.pi * h / A)**2 / band([h, 0, 1])[0]
assert abs(m_long / ML - 1) < 2e-3 and abs(m_tran / MT - 1) < 2e-3


# ---- Donor in a spherical cluster centred on the donor ----
def crystal(donor, radius, u, shell=(0, 0, 0, 0)):
    m = int(4 * radius)
    line = np.arange(-m, m + 1)
    grid = np.stack(np.meshgrid(line, line, line, indexing="ij"), -1).reshape(-1, 3)
    mod = grid.sum(1) % 4
    home = (grid % 2 == 0).all(1) & (mod == 0)
    other = (grid % 2 == 1).all(1) & (mod == (3 if donor == "C" else 1))
    sites = grid[(home | other) & ((grid**2).sum(1) <= (4 * radius)**2)]
    n = len(sites)
    table = -np.ones((2 * m + 9,) * 3, dtype=int)
    table[tuple((sites + m + 4).T)] = np.arange(n)
    find = lambda p: table[tuple((p + m + 4).T)]
    is_home = sites[:, 0] % 2 == 0
    carbon = is_home if donor == "C" else ~is_home
    ci = np.flatnonzero(carbon)
    rows, cols, vals = [], [], []
    for d, t in CC_HOPS:
        j = find(sites[ci] + d)
        ok = j >= 0
        rows.append(ci[ok]); cols.append(j[ok]); vals.append(np.full(ok.sum(), t))
    for d in BONDS:
        j = find(sites[ci] + d)
        ok = j >= 0
        rows += [ci[ok], j[ok]]; cols += [j[ok], ci[ok]]
        vals += [np.full(ok.sum(), T_CSI)] * 2
    r2 = (sites**2).sum(1)
    r = np.sqrt(np.where(r2 == 0, 3, r2)) * A / 4   # on-site Coulomb: bond length
    diag = np.where(carbon, E_C, GAP_X) - COUL / (EPS * r)
    origin = int(np.flatnonzero(r2 == 0)[0])
    diag[origin] += u
    diag[np.flatnonzero(r2 == 3)] += np.array(shell)
    rows.append(np.arange(n)); cols.append(np.arange(n)); vals.append(diag)
    H = sp.coo_matrix((np.concatenate(vals), (np.concatenate(rows),
                      np.concatenate(cols))), shape=(n, n)).tocsr()
    return dict(H=H, sites=sites, carbon=carbon, find=find, origin=origin,
                near=np.flatnonzero(r2 == 3), radius=radius)


def image(model, op):
    return model["find"](model["sites"][:, list(op[0])] * np.array(op[1]))


def sector(model, group, flip=1):
    """Symmetry-adapted basis: Td (A1), or D2d with character `flip` for z -> -z."""
    ops = OPS if group == "Td" else [o for o in OPS if o[0][2] == 2]
    img = np.array([image(model, o) for o in ops])
    n = img.shape[1]
    reps = np.flatnonzero(img.min(0) == np.arange(n))
    w = np.array([1.0 if group == "Td" or o[1][2] > 0 else flip for o in ops])
    P = sp.coo_matrix((np.repeat(w, len(reps)), (img[:, reps].ravel(),
                      np.tile(np.arange(len(reps)), len(ops)))),
                      shape=(n, len(reps))).tocsr()
    norm = np.sqrt(np.asarray(P.multiply(P).sum(0)).ravel())
    keep = np.flatnonzero(norm > 0.5)
    return (P[:, keep] @ sp.diags(1 / norm[keep])).tocsr()


def lowest(H, P, k, start=None):
    M = (P.T @ H @ P + sp.identity(P.shape[1])).tocsr()
    v0 = rng.standard_normal(P.shape[1]) if start is None else P.T @ start
    e, v = eigsh(M, k=k, which="SA", ncv=60, tol=1e-7, v0=v0)
    order = np.argsort(e)
    return e[order] - 1, P @ v[:, order]


# ---- Unreduced diagonalization: degeneracies and characters ----
CLASS_OPS = [((1, 2, 0), (1, 1, 1)), ((0, 1, 2), (1, -1, -1)),
             ((1, 0, 2), (1, -1, -1)), ((1, 0, 2), (1, 1, 1))]   # C3, C2, S4, mirror


def characters(model, V):
    return np.array([np.sum(V[image(model, o)] * V) for o in CLASS_OPS])


def full_levels(model):
    return eigh(model["H"].toarray(), subset_by_index=[0, 3])


R_TEST = 4.0
mc = crystal("C", R_TEST, U)
ec, vc = full_levels(mc)
assert ec[1] - ec[0] > 1e-3 and ec[2] - ec[1] < 1e-9 and ec[3] - ec[2] > 1e-3
chi_a1, chi_e = characters(mc, vc[:, :1]), characters(mc, vc[:, 1:3])
assert np.allclose(chi_a1, [1, 1, 1, 1], atol=1e-6)
assert np.allclose(chi_e, [-1, 2, 0, 0], atol=1e-6)
assert abs(vc[mc["origin"], 1:3]).max() < 1e-7 < abs(vc[mc["origin"], 0])
ms = crystal("Si", R_TEST, U, (-0.3,) * 4)
es, vs = full_levels(ms)
chi_t2 = characters(ms, vs[:, :3])
assert es[2] - es[0] < 1e-9 and es[3] - es[2] > 1e-3
assert np.allclose(chi_t2, [0, -1, -1, 1], atol=1e-6)
assert abs(vs[ms["origin"], :3]).max() < 1e-7
eb, _ = full_levels(crystal("Si", R_TEST, U, (-0.3, 0, 0, 0)))
assert eb[2] - eb[0] > 1e-3                       # broken Td splits the triplet

# ---- Six valleys off X: multiplicities of A1, E, T2 ----
six = np.array([2 * sum(p[j] == j and s[j] == 1 for j in range(3)) for p, s in OPS])
axes = np.array([sum(p[j] == j for j in range(3)) for p, s in OPS])
vec = np.array([sum(s[j] for j in range(3) if p[j] == j) for p, s in OPS])
mult = [np.mean(six), np.mean(six * (axes - 1)), np.mean(six * vec)]
assert np.allclose(mult, [1, 1, 1])


# ---- Effective-mass 1s envelope exp(-sqrt((x^2+y^2)/a^2 + z^2/b^2)) ----
def emt(p):
    a, b = np.exp(p)
    inv_r = quad(lambda c: 1 / np.sqrt(a*a * (1 - c*c) + b*b * c*c), 0, 1)[0]
    return KIN * (2 / (3 * MT * a*a) + 1 / (3 * ML * b*b)) - COUL / EPS * inv_r


fit = minimize(emt, np.log([1.6, 1.1]), method="Nelder-Mead",
               options=dict(xatol=1e-7, fatol=1e-12))
e_emt, (a_t, a_l) = fit.fun, np.exp(fit.x)
f0sq = 1 / (np.pi * a_t**2 * a_l)


def valley_states(model):
    s, c = model["sites"], model["carbon"]
    r2 = (s**2).sum(1)
    ref = s[np.flatnonzero(c)[np.argmin(r2[c])]]
    out = []
    for j in range(3):
        rho = A / 4 * np.sqrt((r2 - s[:, j]**2) / a_t**2 + s[:, j]**2 / a_l**2)
        env = np.exp(-rho) * (1 - r2 / (4 * model["radius"] + 1)**2)
        phi = np.where(c, env * np.cos(np.pi / 2 * (s[:, j] - ref[j])), 0.0)
        phi[~c] = -(model["H"] @ phi)[~c] / GAP_X     # admixture of the X3 band
        out.append(phi / np.linalg.norm(phi))
    return np.array(out).T


# ---- Large clusters: the worked example ----
R_BIG, R_SMALL = 14.0, 11.0
res = {}
for R in (R_SMALL, R_BIG):
    big_c, big_s = crystal("C", R, U), crystal("Si", R, U)
    phi_c, phi_s = valley_states(big_c), valley_states(big_s)
    e2, v2 = lowest(big_c["H"], sector(big_c, "D2d", 1), 2, phi_c @ [0.3, 0.3, 1.0])
    e1, v1 = lowest(big_s["H"], sector(big_s, "D2d", -1), 1, phi_s[:, 2])
    res[R] = np.array([e2[0], e2[1], e1[0]])
E_A1, E_E, E_T2 = res[R_BIG]
assert abs(v2[big_c["origin"], 1]) < 1e-5 and E_E - E_A1 > 1e-3
P_td = sector(big_c, "Td")
assert abs(lowest(big_c["H"], P_td, 1)[0][0] - E_A1) < 1e-8
H0 = big_c["H"].copy()
H0[big_c["origin"], big_c["origin"]] -= U
shift_lattice = E_A1 - lowest(H0, P_td, 1)[0][0]
shift_contact = 3 * U * OMEGA * f0sq
assert 0.5 < shift_lattice / shift_contact < 2    # first order sets the scale only
for level in (E_E, E_T2):
    assert abs(level / e_emt - 1) < 0.15          # lattice and finite-radius corrections

# Valley matrices, formed from the definition with the lattice Hamiltonian
W, S = phi_c.T @ big_c["H"] @ phi_c, phi_c.T @ phi_c
W_si, S_si = phi_s.T @ big_s["H"] @ phi_s, phi_s.T @ phi_s
off = ~np.eye(3, dtype=bool)
assert np.ptp(W[off]) < 1e-10 and abs(W[0, 1]) > 1e-5
assert abs(W_si[off]).max() < 1e-10 and abs(S_si[off]).max() < 1e-10
trial_a1 = (W[0, 0] + 2 * W[0, 1]) / (1 + 2 * S[0, 1])
trial_e = (W[0, 0] - W[0, 1]) / (1 - S[0, 1])
assert np.allclose(np.sort([trial_a1, trial_e, trial_e]), eigh(W, S)[0], atol=1e-9)
trial_t2 = W_si[0, 0]
assert trial_a1 > E_A1 and 0 < trial_e - E_E < 0.01 and 0 < trial_t2 - E_T2 < 0.01

# In the model, a strong central cell on the silicon site brings down a separate A1
# level. At U_DEEP it is deeper than the gap of 3C-SiC, and the model has no valence
# states there, so its energy is not a prediction for a real donor.
P_si = sector(big_s, "Td")
a1_si = lowest(big_s["H"], P_si, 1)[0][0]
U_DEEP = -5.0
H_deep = big_s["H"].copy()
H_deep[big_s["origin"], big_s["origin"]] += U_DEEP - U
a1_deep = lowest(H_deep, P_si, 1)[0][0]
assert a1_si > E_T2 > a1_deep

# ---- Ionized fraction from the 1s levels alone, with degeneracies (spin included) ----
# Excited donor levels and screening are left out. Screening changes the fractions by
# more than the difference between the two sites; excited levels do so at 300 K, but
# not at 100 K.
N_D = 1e17                                       # cm^-3
LEVELS = {"C": [(E_A1, 2), (E_E, 4)], "Si": [(E_T2, 6)]}


def ionized(levels, temp):
    kt = sc.k * temp / sc.e
    m_dos = (MT**2 * ML)**(1 / 3)
    nc = 6 * (m_dos * kt / (4 * np.pi * KIN))**1.5 * 1e21
    z = sum(g * np.exp(-e / kt) for e, g in levels)
    k = nc / z
    n = 2 * N_D / (1 + np.sqrt(1 + 4 * N_D / k))
    fd = lambda eta: nc * 2 / np.sqrt(np.pi) * quad(
        lambda x: 2 * x*x / (1 + np.exp(x*x - eta)), 0, 8)[0]
    eta = brentq(lambda y: fd(y) - N_D / (1 + z * np.exp(y)), -25, 3)
    return n / N_D, fd(eta) / N_D


ion = {(s, t): ionized(LEVELS[s], t) for s in LEVELS for t in (300, 100)}
fd_error = max(abs(x / y - 1) for x, y in ion.values())
assert fd_error < 0.01

# ---- Rough sizes of some neglected effects ----
# The model has only s orbitals: in the spin-orbit scale, the weight on the carbon
# neighbours is a stand-in for the p character on the donor.
XI_U, STRAIN, SO_ATOM = 9.0, 1e-3, 0.030         # rough inputs: eV, -, eV
near_weight = np.sum(v1[big_s["near"], 0]**2)
camel = (T_CSI**2 / GAP_X) / (T_NEAR - 2 * T_FAR)
change = 1e3 * (res[R_BIG] - res[R_SMALL])
mev = 1e3


def show(label, value, unit="", fmt=".2f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("lattice constant (rough)", A, "nm", ".3f")
show("longitudinal mass (rough, from band)", m_long, "m0", ".3f")
show("transverse mass (rough, from band)", m_tran, "m0", ".3f")
show("relative permittivity (rough)", EPS)
show("X1-X3 separation (model)", GAP_X, "eV")
show("C-Si hopping (model)", T_CSI, "eV")
show("C-C near hopping", T_NEAR, "eV", ".4f")
show("C-C far hopping", T_FAR, "eV", ".4f")
show("central-cell potential U (chosen)", U, "eV")
show("primitive cell volume", OMEGA, "nm^3", ".5f")
show("nondegenerate X plane-wave states tested", n_single, "", "d")
print("character order: C3, C2, S4, mirror")
for name, chi in (("C donor, level 1", chi_a1), ("C donor, levels 2-3", chi_e),
                  ("Si donor, levels 1-3", chi_t2)):
    print("characters,", name + ":", *[int(round(x)) for x in chi])
show("test cluster radius", R_TEST * A, "nm")
show("test cluster, C donor: E minus A1", mev * (ec[1] - ec[0]), "meV")
show("test cluster, Si donor: T2 spread", mev * (es[2] - es[0]), "meV", ".1e")
show("same, one unequal neighbour: spread", mev * (eb[2] - eb[0]), "meV")
print("six valleys off X, counts of A1, E, T2:", *[int(round(x)) for x in mult])
show("effective-mass 1s energy", mev * e_emt, "meV")
show("transverse envelope radius", a_t, "nm", ".3f")
show("longitudinal envelope radius", a_l, "nm", ".3f")
show("envelope density at donor", f0sq, "nm^-3", ".4f")
show("example cluster radius", R_BIG * A, "nm")
show("C donor, A1 energy", mev * E_A1, "meV")
show("C donor, E energy", mev * E_E, "meV")
show("C donor, splitting E minus A1", mev * (E_E - E_A1), "meV")
show("Si donor, T2 energy", mev * E_T2, "meV")
show("A1 shift due to U, first-order contact", mev * shift_contact, "meV")
show("A1 shift due to U, lattice", mev * shift_lattice, "meV")
show("valley-matrix trial energy A1", mev * trial_a1, "meV")
show("valley-matrix trial energy E", mev * trial_e, "meV")
show("valley-matrix trial energy T2", mev * trial_t2, "meV")
show("Si donor, lowest A1 energy (raised by sphere, not converged)", mev * a1_si, "meV")
show("Si donor, lowest A1 energy at U = %.1f eV" % U_DEEP, a1_deep, "eV", ".3f")
show("donor density", N_D, "cm^-3", ".1e")
for (site, temp), (frac, _) in ion.items():
    show(f"ionized fraction, {site} donor, {temp} K", frac, "", ".4f")
show("largest carrier-degeneracy error of fraction", 100 * fd_error, "%", ".3f")
print("energy change, radius %.2f to %.2f nm (A1, E, T2):" % (R_SMALL * A, R_BIG * A),
      *[f"{x:.2f}" for x in change], "meV")
show("valley shift, strain 1e-3, 9 eV potential (rough)", mev * XI_U * STRAIN, "meV")
show("T2 weight on four nearest C sites", 100 * near_weight, "%", ".3f")
show("spin-orbit scale, 30 meV atomic (rough)", mev * SO_ATOM * near_weight, "meV", ".3f")
show("mean donor spacing", (N_D * 1e-21)**(-1 / 3), "nm", ".1f")
show("camel's-back ratio (minimum leaves X above 1)", camel, "", ".3f")
print("no test failed")
```

Running it gives:

```
lattice constant (rough): 0.436 nm
longitudinal mass (rough, from band): 0.680 m0
transverse mass (rough, from band): 0.250 m0
relative permittivity (rough): 9.70
X1-X3 separation (model): 3.00 eV
C-Si hopping (model): 0.50 eV
C-C near hopping: 0.7789 eV
C-C far hopping: 0.2004 eV
central-cell potential U (chosen): -0.80 eV
primitive cell volume: 0.02072 nm^3
nondegenerate X plane-wave states tested: 5
character order: C3, C2, S4, mirror
characters, C donor, level 1: 1 1 1 1
characters, C donor, levels 2-3: -1 2 0 0
characters, Si donor, levels 1-3: 0 -1 -1 1
test cluster radius: 1.74 nm
test cluster, C donor: E minus A1: 36.60 meV
test cluster, Si donor: T2 spread: 2.4e-12 meV
same, one unequal neighbour: spread: 10.57 meV
six valleys off X, counts of A1, E, T2: 1 1 1
effective-mass 1s energy: -48.92 meV
transverse envelope radius: 1.689 nm
longitudinal envelope radius: 1.185 nm
envelope density at donor: 0.0942 nm^-3
example cluster radius: 6.10 nm
C donor, A1 energy: -54.36 meV
C donor, E energy: -46.31 meV
C donor, splitting E minus A1: 8.05 meV
Si donor, T2 energy: -47.34 meV
A1 shift due to U, first-order contact: -4.68 meV
A1 shift due to U, lattice: -7.71 meV
valley-matrix trial energy A1: -51.32 meV
valley-matrix trial energy E: -44.62 meV
valley-matrix trial energy T2: -45.83 meV
Si donor, lowest A1 energy (raised by sphere, not converged): -0.07 meV
Si donor, lowest A1 energy at U = -5.0 eV: -2.913 eV
donor density: 1.0e+17 cm^-3
ionized fraction, C donor, 300 K: 0.8236
ionized fraction, C donor, 100 K: 0.1161
ionized fraction, Si donor, 300 K: 0.8327
ionized fraction, Si donor, 100 K: 0.1332
largest carrier-degeneracy error of fraction: 0.073 %
energy change, radius 4.80 to 6.10 nm (A1, E, T2): -3.24 -4.48 -4.26 meV
valley shift, strain 1e-3, 9 eV potential (rough): 9.00 meV
T2 weight on four nearest C sites: 0.773 %
spin-orbit scale, 30 meV atomic (rough): 0.232 meV
mean donor spacing: 21.5 nm
camel's-back ratio (minimum leaves X above 1): 0.220
no test failed
```
